## Problem

Five neighbouring tracks of parallel metal lines are made by a spacer process. From top to bottom they hold line E, line C, the two collinear lines A (left) and B (right), line D, and line F. C and D run along the full length of both A and B.

**Process model.** Mandrels of equal width $m$ repeat across the tracks with pitch $P$. Spacers of equal thickness $s$ line their sidewalls. Metal finally fills the places of the mandrels (mandrel class) and the places left between spacers (non-mandrel class), and the spacers become dielectric. Pattern transfer leaves edge positions unchanged. A and B start as one merged mandrel of length $L$. A rectangular slot of the trim mask, in which no metal is formed, later separates them. The slot is meant to be centred on the length of the merged mandrel.

**Data.** The readings below were made up for this exercise and are rounded to one decimal. The pitch is $P=$ 80 nm and is treated as free of error.

| Line | E | C | A | B | D | F |
|---|---|---|---|---|---|---|
| Width (nm) | 21.9 | 18.4 | 21.3 | 21.8 | 19.2 | 21.1 |

| Length | merged mandrel, $L$ | A, $\ell_A$ | B, $\ell_B$ |
|---|---|---|---|
| Reading (nm) | 400.4 | 183.5 | 176.3 |

Reading errors are independent with mean zero. Their standard deviations, rounding included, are $\sigma=$ 0.4 nm for each width, $\sigma_\ell=$ 0.6 nm for $\ell_A$ and $\ell_B$, and $\sigma_L=$ 0.8 nm for $L$.

**Tasks.** (1) Prove the parity condition for a consistent class assignment. (2) Find the classes of the six lines. (3) Infer $m$ and $s$ with their errors. (4) Infer the length $g$ of the trim slot along the lines and its offset $u$, positive towards B. (5) Find the slot height across the lines that tolerates the largest misplacement across the lines.

## Solution

### 1. Parity condition

Let the lines be the vertices of a finite graph. An edge $ij$ carries $p_{ij}=1$ if $i$ and $j$ must be in different classes, and $p_{ij}=0$ if they must be in the same class. Two parallel edges count as a cycle of length two, and a loop as a cycle of length one. With $x_i\in\{0,1\}$ for the class of line $i$, an assignment is consistent when every edge satisfies

$$x_i+x_j\equiv p_{ij}\pmod 2 .$$

**Claim.** A consistent assignment exists if and only if every cycle contains an even number of different-class edges.

*Necessity.* Add the edge conditions around a cycle. Each vertex of the cycle enters twice, so the left side is even. The right side is the number of different-class edges, which is therefore even.

*Sufficiency.* In each connected component choose a spanning tree and a root. Set $x=0$ at the root, and at every other vertex let $x$ be the sum of $p$ along the tree path from the root, modulo 2. Every tree edge is then satisfied. Let $ij$ be an edge outside the tree. The root paths to $i$ and $j$ share an initial part, which cancels modulo 2 in $x_i+x_j$. Hence $x_i+x_j$ equals the sum of $p$ along the tree path from $i$ to $j$. This path and the edge $ij$ form a cycle, whose total is even by hypothesis, so $x_i+x_j\equiv p_{ij}$. $\blacksquare$

Two consequences are needed below.

- The sufficiency proof uses just the cycles formed by one non-tree edge and the tree, so testing these is enough.
- If $x$ and $x'$ are both consistent, $x_i+x_i'\equiv x_j+x_j'$ on every edge. The two assignments therefore agree on a whole component or are swapped on all of it. A connected graph that passes the test has two assignments.

### 2. Classes of the six lines

A gap formed by a single spacer has a mandrel on one side and a non-mandrel place on the other, so it gives a different-class edge. These edges are EC, CA, CB, AD, BD and DF. The merged pair gives the same-class edge AB.

The graph is connected, with 6 vertices and 7 edges. A spanning tree has 5 edges, which leaves 2 cycles to test. For the tree EC, CA, AB, AD, DF they are

- A–B–C, with different-class edges CA and CB: two, even;
- A–B–D, with different-class edges AD and BD: two, even.

An assignment exists. It puts A, B, E and F in one class and C and D in the other. Since A and B come from a mandrel, A, B, E and F are mandrel lines, and C and D are non-mandrel lines.

If a single spacer formed the gap between A and B, AB would be a different-class edge. Triangle A–B–C would then hold three such edges, and no assignment would exist.

### 3. Mandrel width and spacer thickness

A mandrel line has width $m$. A non-mandrel line fills the space between neighbouring mandrels less two spacers:

$$n=P-m-2s .$$

For fixed $P$ the pairs $(m,s)$ and $(m,n)$ determine each other, so least squares may be done in $m$ and $n$. The sum

$$S=\sum_{i\in\{A,B,E,F\}}(w_i-m)^2+\sum_{i\in\{C,D\}}(w_i-n)^2$$

is smallest when $m$ and $n$ equal the two class means:

$$\hat m=\frac{w_A+w_B+w_E+w_F}{4},\qquad \hat n=\frac{w_C+w_D}{2},\qquad \hat s=\frac{P-\hat m-\hat n}{2}.$$

**Random errors.** The two means use separate readings and are independent, so

$$\operatorname{Var}\hat m=\frac{\sigma^2}{4},\qquad \operatorname{Var}\hat n=\frac{\sigma^2}{2},$$

$$\operatorname{Var}\hat s=\frac14\left(\frac{\sigma^2}{4}+\frac{\sigma^2}{2}\right)=\frac{3\sigma^2}{16},\qquad \operatorname{Cov}(\hat m,\hat s)=-\frac12\operatorname{Var}\hat m=-\frac{\sigma^2}{8}.$$

The correlation coefficient of $\hat m$ and $\hat s$ is $-1/\sqrt3$. The results, with one standard error, are

- $\hat m=$ 21.52 ± 0.20 nm,
- $\hat n=$ 18.80 ± 0.28 nm,
- $\hat s=$ 19.84 ± 0.17 nm.

**Common bias.** If every width reading is too large by $b$, both means rise by $b$. Then $\hat m$ shifts by $+b$ and $\hat s$ by $-b$. Averaging does not reduce these shifts.

**Check of the fit.** Six readings and two fitted parameters leave four degrees of freedom. For Gaussian errors $S/\sigma^2$ then follows a chi-square distribution with mean 4 and variance 8. The data give $S_{\min}/\sigma^2=$ 4.80, which lies within one standard deviation, $\sqrt8$, of the mean.

**Role of the class information.** Swapping all classes leaves the two groups of readings intact. It exchanges $\hat m$ and $\hat n$, but changes neither $\hat s$ nor $S_{\min}$. The widths thus fix the spacer thickness without saying which group is the mandrel group. The merged pair supplies that missing bit.

### 4. Length and offset of the trim slot

The slot removes what is missing from the merged mandrel:

$$\hat g=L-\ell_A-\ell_B .$$

Measured from the left end of A, the slot centre lies at $\ell_A+\hat g/2$ and the intended centre at $L/2$. Hence

$$\hat u=\ell_A+\frac{L-\ell_A-\ell_B}{2}-\frac L2=\frac{\ell_A-\ell_B}{2}.$$

The mandrel length cancels from the offset. The errors follow from the coefficients of the readings:

$$\operatorname{Var}\hat g=\sigma_L^2+2\sigma_\ell^2,\qquad \operatorname{Var}\hat u=\frac{\sigma_\ell^2}{2},\qquad \operatorname{Cov}(\hat g,\hat u)=-\frac{\sigma_\ell^2}{2}+\frac{\sigma_\ell^2}{2}=0 .$$

The results are

- $\hat g=$ 40.6 ± 1.2 nm,
- $\hat u=$ 3.60 ± 0.42 nm.

The offset exceeds five of its standard errors, and its positive sign means that the slot is displaced towards B. A bias $b$ common to all three length readings shifts $\hat g$ by $-b$ and leaves $\hat u$ unchanged.

### 5. Slot height across the lines

Let the slot have height $H$ across the lines, and let its centre be misplaced by $v$ from the centreline of the merged mandrel. Two requirements apply.

- The slot covers the full width $m$, so that A and B are separated: $|v|\le (H-m)/2$.
- The slot does not overlap C or D, whose near edges lie at distance $m/2+s$ from the centreline: $|v|\le m/2+s-H/2$.

The two bounds add up to $s$, so the smaller one is at most $s/2$. It reaches $s/2$ when the bounds are equal, that is, for

$$H_0=m+s,\qquad |v|\le \frac s2 .$$

In terms of the class means the estimate is

$$\hat H_0=\hat m+\hat s=\frac{P+\hat m-\hat n}{2},\qquad \operatorname{Var}\hat H_0=\frac14\left(\frac{\sigma^2}{4}+\frac{\sigma^2}{2}\right)=\frac{3\sigma^2}{16}.$$

Adding the variances of $\hat m$ and $\hat s$ as if they were independent would give $7\sigma^2/16$. The covariance term $2\operatorname{Cov}(\hat m,\hat s)=-\sigma^2/4$ restores the correct value. A bias common to all widths cancels from $\hat H_0$.

The results are

- $\hat H_0=$ 41.36 ± 0.17 nm,
- largest tolerated misplacement $\hat s/2=$ 9.92 ± 0.09 nm.

**Cost of the wrong class.** With the classes swapped, the height would be set to $n+s$. The two bounds become $(s-m+n)/2$ and $(s+m-n)/2$. Since $\hat m>\hat n$, the first one limits, and the tolerated misplacement falls to

$$\frac{\hat s-(\hat m-\hat n)}{2},$$

which is 8.56 nm. The loss is half the width difference between the classes, 1.36 nm.

### Summary of answers

| Quantity | Estimate (nm) | Standard error (nm) |
|---|---|---|
| Mandrel width $m$ | 21.52 | 0.20 |
| Spacer thickness $s$ | 19.84 | 0.17 |
| Slot length $g$ | 40.6 | 1.2 |
| Slot offset $u$, towards B | 3.60 | 0.42 |
| Slot height $H_0$ | 41.36 | 0.17 |